# The Berglund integral in a three-level interface

The quasi-static capacitance curve of a metal–oxide–semiconductor stack fixes how far the surface potential moves between two gate voltages. This guide derives that result, then solves a three-level model in closed form: one level for each band edge and one for the interface traps. The model stack is of the InGaAs/Al₂O₃ kind with a high trap density. Pause at each **Predict** before reading on.

## 1. The general statement

Conventions: charges and capacitances are per unit area, and $q>0$ is the elementary charge. The surface potential $\psi_s$ is the electrostatic potential at the oxide–semiconductor interface, relative to the grounded semiconductor contact. Its zero is set where the Fermi level $E_F$ lies at midgap at the interface. Another choice of zero adds a constant, which cancels in differences.

Premises:

- The gate is a metal, and the oxide has a constant capacitance $C_{ox}$.
- Charge inside the oxide and the work-function difference do not change with bias.
- The sweep is quasi-static: semiconductor and interface traps are in equilibrium at each gate voltage $V_G$.

**Predict.** The gate charge changes by $dQ_G$. How does $dV_G$ divide between oxide and semiconductor?

The oxide takes $dQ_G/C_{ox}$ and the semiconductor takes $d\psi_s$:

$$dV_G=d\psi_s+\frac{dQ_G}{C_{ox}} .$$

With $C_{LF}=dQ_G/dV_G$, division by $dV_G$ gives

$$\frac{d\psi_s}{dV_G}=1-\frac{C_{LF}}{C_{ox}},$$

and integration gives the Berglund integral:

$$\psi_s(V_2)-\psi_s(V_1)=\int_{V_1}^{V_2}\left(1-\frac{C_{LF}}{C_{ox}}\right)dV_G .$$

The derivation did not ask whether the charge opposite the gate sits in bands or in traps. The result therefore holds with or without interface traps.

## 2. Three levels

Let all bias-dependent semiconductor charge sit in a sheet at the oxide interface, with no field behind the sheet. Per unit area it has

- $N_b$ states at the conduction-band edge, energy $+E_g/2$ from midgap,
- $N_b$ states at the valence-band edge, energy $-E_g/2$,
- $N_t$ trap states at midgap, energy $0$.

Each state holds at most one electron, independently of the others. With $\phi=k_BT/q$ and $u=\psi_s/\phi$, a level at energy $\varepsilon$ has the occupancy

$$f_\varepsilon=\frac{1}{1+e^{\varepsilon/k_BT-u}} .$$

Write $f_c$, $f_v$ and $f_t$ for the three levels, and let $V_0$ be the gate voltage at which $\psi_s=0$.

**Predict.** What is $V_G$ as a function of $\psi_s$?

At $\psi_s=0$ the occupancies satisfy $f_c+f_v=1$ and $f_t=1/2$. Electrons added beyond this state are balanced by positive gate charge, so

$$V_G-V_0=\psi_s+\frac{q}{C_{ox}}\left[N_b(f_c+f_v-1)+N_t\left(f_t-\tfrac12\right)\right].$$

Since $df/du=f(1-f)$, the sheet contributes the capacitance $C_s=C_b+C_t$, where

$$C_b=\frac{qN_b}{\phi}\left[f_c(1-f_c)+f_v(1-f_v)\right],\qquad C_t=\frac{qN_t}{\phi}f_t(1-f_t).$$

Hence $dV_G/d\psi_s=1+C_s/C_{ox}$. This is positive, so each voltage belongs to one surface potential. The capacitance is the series combination $C_{LF}=C_{ox}C_s/(C_{ox}+C_s)$.

## 3. Sweep across the gap

Start with $E_F$ at the valence level, $\psi_s=-E_g/2q$, and stop with $E_F$ at the conduction level, $\psi_s=+E_g/2q$. For a p-type body this is the direction from accumulation to inversion.

**Predict.** Which grows when traps are added: the voltage needed, the Berglund area, or both?

Inserting the endpoints gives the voltage needed,

$$V_2-V_1=\frac{E_g}{q}+\frac{q}{C_{ox}}\left[N_b\tanh\frac{E_g}{2k_BT}+N_t\tanh\frac{E_g}{4k_BT}\right].$$

The second term is the change of gate charge divided by $C_{ox}$, which is the area under $C_{LF}/C_{ox}$. Subtracting it leaves

$$\int_{V_1}^{V_2}\left(1-\frac{C_{LF}}{C_{ox}}\right)dV_G=\frac{E_g}{q}.$$

The voltage grows with $N_t$, while the Berglund area does not depend on it.

## 4. Numbers

Take $T=$ 300 K. The assumed model parameters are a gap of 0.75 eV, an oxide of relative permittivity 9 and thickness 5 nm, $N_b=$ 5 × 10¹² cm⁻², and, for the case with traps, $N_t=$ 10¹³ cm⁻². Then $C_{ox}=\varepsilon_{ox}\varepsilon_0/t_{ox}=$ 1.59 µF/cm².

| Quantity | $N_t=0$ | With traps |
|---|---|---|
| Voltage needed, $V_2-V_1$ (V) | 1.25 | 2.26 |
| $C_{LF}/C_{ox}$ at midgap | 1.95 × 10⁻⁵ | 0.907 |
| Area under $C_{LF}/C_{ox}$ (V) | 0.503 | 1.51 |
| Berglund area (V) | 0.750 | 0.750 |

The traps raise the capacitance at midgap and lower the integrand there. The longer voltage sweep makes up the loss, and the last row agrees with the general statement.

**Predict.** Keep the traps, but sweep over the shorter voltage range of the trap-free case, centred on $V_0$. Is the area still $E_g/q$?

No. Solving the voltage equation for $\psi_s$ at the two ends gives a Berglund area of 0.260 V, less than half of $E_g/q$. The integral still reports the true movement of the surface potential. That movement no longer spans the gap.

## 5. When the traps miss the small signal

Suppose the traps follow the slow sweep but not the small alternating signal, while the band-edge levels follow both. The capacitance read is then $C_{HF}=C_{ox}C_b/(C_{ox}+C_b)$.

**Predict.** Does inserting $C_{HF}$ in place of $C_{LF}$ make the area too large or too small?

The voltage axis still contains the trap charge, through $dV_G=(1+C_s/C_{ox})\,d\psi_s$, but the integrand has lost it. The area becomes

$$\int_{V_1}^{V_2}\left(1-\frac{C_{HF}}{C_{ox}}\right)dV_G=\frac{E_g}{q}+\int_{-E_g/2q}^{E_g/2q}\frac{C_t}{C_{ox}+C_b}\,d\psi_s .$$

The added term is positive. For the full sweep of the model with traps, the area is 1.76 V, more than twice $E_g/q$. The capacitance must include the response of every charge that moves during the sweep.

## 6. What the gap value requires

Let $E_F$ end a distance $\eta_2$ above the conduction-band edge, having started $\eta_1$ below the valence-band edge, both taken at the interface. For a fixed gap the Berglund area is

$$\frac{E_g+\eta_1+\eta_2}{q}.$$

It equals $E_g/q$ when $\eta_1+\eta_2=0$, and it is close to $E_g/q$ when $|\eta_1+\eta_2|\ll E_g$.

**Exercise.** In the model, extend the sweep until the conduction level has filling $p=$ 0.9, and start where the valence level has filling $1-p$. Find the area.

**Answer.** Inverting the occupancy gives $\eta_1=\eta_2=k_BT\ln[p/(1-p)]$. The area is

$$\frac{E_g}{q}+2\phi\ln\frac{p}{1-p},$$

which is 0.864 V, with or without the traps.